# Effective g values of a spin-5/2 ion with rhombic zero-field splitting, part 2

A spin \(S=5/2\) is described by
\[
H=D\left(S_z^2-\tfrac{35}{12}\right)+E\,(S_x^2-S_y^2)+g\mu_B\mathcal B\,\mathbf n\cdot\mathbf S ,
\]
with isotropic \(g\), field strength \(\mathcal B\) along the unit vector \(\mathbf n\), and \(D>0\). Put \(\lambda=E/D\), \(b=g\mu_B\mathcal B/D\); energies \(\varepsilon\) are in units of \(D\). A zero-field doublet splits by \(g'\mu_B\mathcal B\) to first order in \(b\).

Still to do: (d) show that at \(\lambda=1/3\) the middle doublet is isotropic, with \(g'=30/7\) for \(g=2\), and find the other doublets and the middle slopes; (e) for \(g=2\), \(D=1\ \mathrm{cm^{-1}}\), \(\lambda=1/3\), find the middle doublet's resonance field at 9.5 GHz.

**From part (a).** The zero-field term is \(\sum_iD_iS_i^2\) with \(D_x=-D/3+E\), \(D_y=-D/3-E\), \(D_z=2D/3\). Also \(S_x^2-S_y^2=\frac12(S_+^2+S_-^2)\); the upward steps from \(m=-\frac52,\dots,\frac32\) carry \(\sqrt5,\sqrt8,3,\sqrt8,\sqrt5\). The blocks \(\{\frac52,\frac12,-\frac32\}\) and \(\{-\frac52,-\frac12,\frac32\}\) share the matrix
\[
M=\begin{pmatrix}10/3&u&0\\u&-8/3&v\\0&v&-2/3\end{pmatrix},
\]
with \(u=\sqrt{10}\,\lambda\), \(v=3\sqrt2\,\lambda\). Let \(p=\varepsilon-\frac{10}3\), \(q=\varepsilon+\frac83\), \(w=\varepsilon+\frac23\). The lower, middle and upper levels are the roots of \(\chi(\varepsilon)=\det(\varepsilon-M)=pqw-u^2w-v^2p\), or
\[
\chi=\varepsilon^3-P\varepsilon-Q,\qquad P=\tfrac{28}3(1+3\lambda^2),\qquad Q=\tfrac{160}{27}(1-9\lambda^2),
\]
and \(\chi'(\varepsilon)=3\varepsilon^2-P\).

**From part (b).** A doublet is
\[
\psi=\alpha|\tfrac52\rangle+\beta|\tfrac12\rangle+\gamma|{-\tfrac32}\rangle,\qquad
\bar\psi=\alpha|{-\tfrac52}\rangle+\beta|{-\tfrac12}\rangle+\gamma|\tfrac32\rangle ,
\]
with real amplitudes and projector \(\Pi\). With Pauli matrices \(\sigma_i\),
\[
\Pi S_i\Pi=\tfrac12G_i\sigma_i,\qquad G_x=A+B,\quad G_y=A-B,\quad G_z=Z ,
\]
\[
g'_i=g|G_i|,\qquad g'(\mathbf n)^2=\sum_ig_i'^2n_i^2 .
\]
Here \(Z=5\alpha^2+\beta^2-3\gamma^2\) and
\[
A=\langle\psi|S_+|\bar\psi\rangle=3\beta^2+2\sqrt5\,\alpha\gamma,\qquad B=\langle\psi|S_-|\bar\psi\rangle=4\sqrt2\,\beta\gamma .
\]
Conjugation with \(\sigma_x\) reverses \(\sigma_y\) and \(\sigma_z\); the sign of \(G_xG_yG_z\) is basis-independent. The cofactors give
\[
\chi'\alpha^2=qw-v^2,\quad\chi'\beta^2=pw,\quad\chi'\gamma^2=pq-u^2,\quad\chi'\alpha\gamma=uv,\quad\chi'\beta\gamma=pv .
\]
With numerators \(N_A,N_B,N_Z\) over \(\chi'\),
\[
A=\frac{3\varepsilon^2-8\varepsilon-\frac{20}3+60\lambda^2}{3\varepsilon^2-P},\quad
B=\frac{24\lambda\varepsilon-80\lambda}{3\varepsilon^2-P},\quad
Z=\frac{3\varepsilon^2+16\varepsilon+\frac{100}3-60\lambda^2}{3\varepsilon^2-P}.
\]

### (d) The rhombic limit

At \(\lambda=1/3\), \(Q=0\) and \(P=\frac{112}9\), so \(\varepsilon=0\) or \(\varepsilon=\pm\sqrt P=\pm\frac{4\sqrt7}3\).

For the middle root \(\chi'=-\frac{112}9\). The numerators are \(N_A=-\frac{20}3+\frac{60}9=0\), \(N_B=-\frac{80}3\) and \(N_Z=\frac{100}3-\frac{60}9=\frac{80}3\). Since \(\frac{80}3\cdot\frac9{112}=\frac{15}7\),
\[
(G_x,G_y,G_z)=\tfrac{15}7\,(1,-1,-1),\qquad g'(\mathbf n)=\tfrac{15}7\,g\ \text{ for every }\mathbf n .
\]
For \(g=2\) this is \(30/7=4.2857\). The exact statement is \(g'=\frac{15}7g\), and the free-electron value \(2.00232\) gives \(4.2907\). The cofactors give the weights \(\alpha^2=(\frac{16}9-2)/(-\frac{112}9)=\frac1{56}\), \(\beta^2=\frac{20}{112}=\frac{10}{56}\), \(\gamma^2=\frac{90}{112}=\frac{45}{56}\). The product of the \(G_i\) is positive, so conjugation with \(\sigma_x\) makes all three positive. To first order in \(b\) the doublet is a spin one half with \(\Pi\mathbf S\Pi=\frac{15}7\boldsymbol\sigma/2\), and in a powder all orientations resonate at one field.

For the outer roots \(3\varepsilon^2=\frac{112}3\) and \(\chi'=2P=\frac{224}9\). The numerators are \(N_A=\frac{112}3-8\varepsilon\), \(N_B=8\varepsilon-\frac{80}3\) and \(N_Z=64+16\varepsilon\). Hence \(N_A+N_B=\frac{32}3\) and \(N_A-N_B=64-16\varepsilon\). Multiplying by \(\frac9{224}\) and using \(16\varepsilon=\pm\frac{64\sqrt7}3\),
\[
\text{lower: }\left(\tfrac37,\ \tfrac67(3+\sqrt7),\ \tfrac67(3-\sqrt7)\right),\qquad\text{upper: the same with }y\leftrightarrow z .
\]
For \(g=2\) the values are \(0.857\), \(9.678\) and \(0.607\).

Part of this pattern is symmetry. At \(\lambda=1/3\), \(D_x=0\), and the zero-field term is \(H_0=\frac23(S_z^2-S_y^2)\). Let \(U=e^{-i\theta S_x}\). The commutators \(-i[S_x,S_y]=S_z\) and \(-i[S_x,S_z]=-S_y\) show that conjugation with \(U\) rotates the pair, and at \(\theta=\pi/2\) we have \(US_yU^\dagger=S_z\), \(US_zU^\dagger=-S_y\). Therefore \(UH_0U^\dagger=-H_0\) and \(U(H_0+bS_y)U^\dagger=-(H_0-bS_z)\). The map \(m\to-m\) keeps \(H_0\) and reverses \(S_z\), so \(H_0-bS_z\) has the spectrum of \(H_0+bS_z\). The spectrum for a field along \(y\) is thus minus that for a field along \(z\), at any \(b\). This forces \(g'_y=g'_z\) in the middle doublet and exchanges the two values between the outer ones. Since \(U\) commutes with \(S_x\), also \(U(H_0+bS_x)U^\dagger=-(H_0-bS_x)\), so the outer doublets share the same \(g'_x\).

The rotation says nothing about \(g'_x\) of the middle doublet, which is seen most simply by quantising along \(x\). With the cyclic relabelling \(x'=y\), \(y'=z\), \(z'=x\), the commutators are unchanged and \(H_0=-\frac13(S_+'^2+S_-'^2)\). The block has zero diagonal and off-diagonal elements \(-\sqrt{40}/3\), \(-\sqrt{72}/3\). The first row of \(Mv=0\) gives \(\beta=0\), and the second gives \(\sqrt{40}\,\alpha+\sqrt{72}\,\gamma=0\). So \(\alpha^2=\frac{72}{112}=\frac9{14}\), \(\gamma^2=\frac5{14}\) and \(\alpha\gamma=-\frac{3\sqrt5}{14}\). The expressions of part (b) then give \(B'=0\), \(|A'|=2\sqrt5\cdot\frac{3\sqrt5}{14}=\frac{15}7\) and \(Z'=\frac{45-15}{14}=\frac{15}7\). The equality \(|Z'|=|A'|\) is not forced by the rotation: it rests on the ratio \(40:72\), which sets \(\alpha^2:\gamma^2=9:5\). The second variation shows that it holds for only one other value, \(\alpha^2:\gamma^2=1:5\).

For the slopes, differentiate \(\chi=0\) along the middle root, with a dot for \(d/d\lambda\). At \(\varepsilon=0\), \(\partial_\lambda\chi=\frac{320}3\lambda=\frac{320}9\), so \(\dot\varepsilon=\frac{320}{112}=\frac{20}7\). Also \(\dot\chi'=6\varepsilon\dot\varepsilon-56\lambda=-\frac{56}3\), and the numerators have \(\dot N_A=-\frac{160}7+40=\frac{120}7\), \(\dot N_B=\frac{160}7-80=-\frac{400}7\), \(\dot N_Z=\frac{320}7-40=\frac{40}7\). The quotient rule \(\dot A=(\dot N_A-A\dot\chi')/\chi'\) gives
\[
\dot A=-\tfrac{120}7\cdot\tfrac9{112}=-\tfrac{135}{98},\quad
\dot B=-\left(40-\tfrac{400}7\right)\tfrac9{112}=\tfrac{135}{98},\quad
\dot Z=-\left(\tfrac{40}7-40\right)\tfrac9{112}=\tfrac{135}{49}.
\]
With \(|G_y|=B-A\) and \(|G_z|=-Z\) near this point, \(d|G|/d\lambda=(0,\frac{135}{49},-\frac{135}{49})\). A departure from \(\lambda=1/3\) splits \(g'_y\) and \(g'_z\) symmetrically at first order and leaves \(g'_x\) stationary. At \(\lambda=0.3\) the four-decimal values \(4.2555,\ 4.0935,\ 4.4713\), set against \(4.2857\), have \(g'_y\) lower by \(0.19\), \(g'_z\) higher by \(0.19\) and \(g'_x\) lower by \(0.03\).

### (e) Worked example

With \(\mu_B=0.466864\ \mathrm{cm^{-1}/T}\) and \(h\nu=0.31689\ \mathrm{cm^{-1}}\) at 9.5 GHz, the first-order resonance field is
\[
\mathcal B_0=\frac{0.31689}{4.28571\times0.466864}\ \mathrm T=158.4\ \mathrm{mT},
\]
and there \(b_0=2\times0.466864\times0.158376/1=0.148\). The doublets are \(\frac{4\sqrt7}3D=3.528\ \mathrm{cm^{-1}}\) apart, which is 5.08 K, so \(b_0\) is small against the gap. The Boltzmann weights are in the ratio \(1:e^{-5.076/T}:e^{-2\times5.076/T}\) with \(T\) in kelvin. The lower, middle and upper populations are \(0.735,0.207,0.058\) at 4 K and \(0.421,0.326,0.253\) at 20 K. The isotropic line comes from an excited doublet, which empties as \(T\to0\) for either sign of \(D\). The lower doublet resonates along \(y\) at \(0.31689/(9.6784\times0.466864)\ \mathrm T=70.1\) mT. For its line along \(x\), with \(|G|=\frac37\), the first-order formula gives five times \(\mathcal B_0\), or 792 mT. There \(b\approx0.74\) is no longer small, and the full matrix puts the line at 690 mT. Along \(z\) the first-order field is 1118 mT, but in the full matrix the splitting of the two lowest levels stays under \(h\nu\) at all fields up to 4 T, so that line is absent there. Small \(g'\) values must therefore be checked against the full matrix before use.

## Variation 1: finite field

Find the leading correction in \(b\) to the middle splitting at \(\lambda=1/3\) for fields along the principal axes.

For a field along the quantisation axis the blocks stay closed, and the partner block is obtained by \(b\to-b\). If one level is \(e(b)=e_1b+e_2b^2+e_3b^3+\dots\), the other is \(e(-b)\), and the splitting is \(2|e_1b+e_3b^3+\dots|\). The relative correction is \((e_3/e_1)b^2\).

Along \(x\), use the primed frame: diagonal \(\frac52b,\frac12b,-\frac32b\), \(u^2=\frac{40}9\), \(v^2=8\). The determinant condition of part (a) has \(u^2(e+\frac32b)+v^2(e-\frac52b)=\frac{112}9e-\frac{40}3b\), so
\[
\tfrac{112}9e=\tfrac{40}3b+(e-\tfrac52b)(e-\tfrac12b)(e+\tfrac32b).
\]
This gives \(e_1=\frac{15}{14}\), \(e_2=0\) and \(e_3=\frac9{112}\cdot\frac{(-20)(8)(36)}{14^3}=-\frac{405}{2401}\), so \(e_3/e_1=-\frac{54}{343}\).

Along \(z\), the diagonal is \(d_1=\frac{10}3+\frac52b\), \(d_2=-\frac83+\frac12b\), \(d_3=-\frac23-\frac32b\), with \(u^2=\frac{10}9\), \(v^2=2\). The sum of the \(d_i\) is \(\frac32b\). The pair products are \(d_1d_2=-\frac{80}9-5b+\frac54b^2\), \(d_1d_3=-\frac{20}9-\frac{20}3b-\frac{15}4b^2\) and \(d_2d_3=\frac{16}9+\frac{11}3b-\frac34b^2\). Multiplying the first by \(d_3\) gives \(d_1d_2d_3=\frac{160}{27}+\frac{50}3b+\frac{20}3b^2-\frac{15}8b^3\). With \(u^2+v^2=\frac{28}9\) and \(u^2d_3+v^2d_1=\frac{160}{27}+\frac{10}3b\),
\[
e^3-\tfrac32b\,e^2-\left(\tfrac{112}9+8b+\tfrac{13}4b^2\right)e-\tfrac{40}3b-\tfrac{20}3b^2+\tfrac{15}8b^3=0 .
\]
Order \(b\) gives \(e_1=-\frac{15}{14}\). Order \(b^2\) gives \(\frac{112}9e_2=-8e_1-\frac{20}3=\frac{40}{21}\), so \(e_2=\frac{15}{98}\). Order \(b^3\) gives
\[
\tfrac{112}9e_3=e_1^3-\tfrac32e_1^2-8e_2-\tfrac{13}4e_1+\tfrac{15}8=\tfrac{-3375-4725-3360+9555+5145}{2744}=\tfrac{405}{343},
\]
so \(e_3=\frac{3645}{38416}\) and \(e_3/e_1=-\frac{243}{2744}\). The quarter turn carries this to \(y\). To order \(b^2\) the apparent values are
\[
g'_x=\tfrac{15}7g\left[1-\tfrac{54}{343}b^2\right],\qquad g'_y=g'_z=\tfrac{15}7g\left[1-\tfrac{243}{2744}b^2\right].
\]
Isotropy is therefore a property of the limit \(b\to0\). With \(\kappa_i\) the positive coefficient in the bracket, the condition \(\mathcal B(1-\kappa_ib^2)=\mathcal B_0\) gives \(\mathcal B=\mathcal B_0(1+\kappa_ib_0^2)\) up to relative order \(b_0^4\). For the example, where the extra digits serve only to compare two calculations of one model,
\[
158.376\,(1+0.15743\times0.14788^2)=158.921\ \mathrm{mT},\qquad158.376\,(1+0.08856\times0.14788^2)=158.683\ \mathrm{mT}.
\]
Full diagonalisation gives 158.924 mT along \(x\) and 158.686 mT along \(y\) and \(z\). The apparent \(g'\) values are \(4.271\) and \(4.277\), which lie 0.34% and 0.20% below \(30/7\). Along [111] the full matrix gives 158.499 mT, closer to \(\mathcal B_0\) than along any principal axis. The correction at an oblique direction is thus not an average of the three axial coefficients, and the formulas above apply to the principal axes only.

## Variation 2: a quartic term

Take \(H_0=S_z^2-S_y^2+\kappa(S_z^4-S_y^4)\). Which equalities among the middle \(g'\) values survive?

The quarter turn exchanges \(S_y^4\) and \(S_z^4\) and still sends \(H_0\to-H_0\), so \(g'_y=g'_z\) survives. For \(g'_x\), let \(X=S_z^2+S_y^2\) and \(Y=S_z^2-S_y^2\). The cross terms cancel in \(XY+YX=2(S_z^4-S_y^4)\). In the primed frame \(X=\frac{35}4-m'^2\) is diagonal, so the quartic term multiplies each element of \(Y\) by the mean of \(X\) at its two ends. That mean is \(\frac{35}4-\frac12(\frac{25}4+\frac14)=\frac{11}2\) for the pair \((\frac52,\frac12)\) and \(\frac{35}4-\frac12(\frac14+\frac94)=\frac{15}2\) for \((\frac12,-\frac32)\). The block keeps its zero diagonal, and the null vector has \(\beta=0\) and
\[
\alpha^2:\gamma^2=72\left(1+\tfrac{15}2\kappa\right)^2:40\left(1+\tfrac{11}2\kappa\right)^2 .
\]
For \(\kappa=\frac1{20}\) the brackets are \(\frac{55}{40}\) and \(\frac{51}{40}\), and the ratio \(72\cdot55^2:40\cdot51^2\) reduces to \(605:289\), with sum 894. Then
\[
|G_x|=\frac{5\cdot605-3\cdot289}{894}=2.414,\qquad|G_y|=|G_z|=\frac{2\sqrt5\,\sqrt{605\cdot289}}{894}=\frac{1870}{894}=2.092 ,
\]
in agreement with the diagonalisation in the numerical check. The doublet becomes axial about \(x\). For general \(\kappa\), put \(\rho=\alpha^2/\gamma^2\). Then \(|G_x|=|5\rho-3|/(1+\rho)\) and \(|G_y|=|G_z|=2\sqrt{5\rho}/(1+\rho)\), and these are equal only if \((5\rho-3)^2=20\rho\), that is \(25\rho^2-50\rho+9=0\), so \(\rho=\frac95\) or \(\rho=\frac15\). Since \(\rho=\frac95\left[(1+\frac{15}2\kappa)/(1+\frac{11}2\kappa)\right]^2\), the first case needs the ratio of the brackets to be \(\pm1\), which gives \(\kappa=0\) or \(\kappa=-\frac2{13}\), with \(|G|=\frac{15}7\). The second needs \(\pm\frac13\), which gives \(\kappa=-\frac2{17}\) or \(\kappa=-\frac17\), with \(|G|=\frac53\). For every other \(\kappa\), and in particular for any small nonzero one, the quartic term removes the isotropy although the symmetry under the quarter turn is intact.

## Numbers as computed

```
lam=1/3 middle weights m=5/2,1/2,-3/2: [1/56, 5/28, 45/56]
lam=1/3 lower: eps=-4*sqrt(7)/3, signed G=[3/7, 6*sqrt(7)/7 + 18/7, 18/7 - 6*sqrt(7)/7]
lam=1/3 middle: eps=0, signed G=[15/7, -15/7, -15/7]
lam=1/3 upper: eps=4*sqrt(7)/3, signed G=[3/7, 18/7 - 6*sqrt(7)/7, 6*sqrt(7)/7 + 18/7]
weights on m_x=5/2, -3/2: 0.64286 0.35714
Sz^2-Sy^2+0.05(Sz^4-Sy^4), middle |G|: [2.4139 2.0917 2.0917]
series lower: eps=-8/3+(-32/3)*lam**2, G=[-28*lam**2/3 - 12*lam + 3, -28*lam**2/3 + 12*lam + 3, 1 - 152*lam**2/9]
series middle: eps=-2/3+(9)*lam**2, G=[6*lam**2 + 12*lam, 6*lam**2 - 12*lam, 18*lam**2 - 3]
series upper: eps=10/3+(5/3)*lam**2, G=[10*lam**2/3, 10*lam**2/3, 5 - 10*lam**2/9]
middle at lam=1/3: d eps/d lam = 20/7  d|G|/d lam = [0, 135/49, -135/49]
eps coefficients b,b^2,b^3: B||x [15/14, 0, -405/2401]  B||z [-15/14, 15/98, 3645/38416]
relative b^2 change of g_eff x,y,z: [-54/343, -243/2744, -243/2744] [-0.15743, -0.08856, -0.08856]
rhombogram, g=2.0: lam doublet eps(D) gx gy gz
0.0000 lower   -2.6667  6.0000  6.0000  2.0000
0.0000 middle  -0.6667  0.0000  0.0000  6.0000
0.0000 upper    3.3333  0.0000  0.0000 10.0000
0.0500 lower   -2.6930  4.7844  7.1260  1.9188
0.0500 middle  -0.6445  1.1985  1.1422  5.9132
0.0500 upper    3.3375  0.0171  0.0162  9.9944
0.1000 lower   -2.7687  3.6515  8.0284  1.7083
0.1000 middle  -0.5814  2.2785  2.0918  5.6854
0.1000 upper    3.3501  0.0700  0.0633  9.9771
0.1500 lower   -2.8854  2.7117  8.6765  1.4379
0.1500 middle  -0.4858  3.1271  2.8151  5.3846
0.1500 upper    3.3712  0.1612  0.1386  9.9468
0.2000 lower   -3.0337  1.9877  9.1132  1.1662
0.2000 middle  -0.3676  3.7192  3.3526  5.0672
0.2000 upper    3.4012  0.2931  0.2394  9.9010
0.2500 lower   -3.2054  1.4506  9.4003  0.9241
0.2500 middle  -0.2351  4.0816  3.7628  4.7607
0.2500 upper    3.4405  0.4678  0.3625  9.8367
0.3000 lower   -3.3944  1.0579  9.5892  0.7211
0.3000 middle  -0.0951  4.2555  4.0935  4.4713
0.3000 upper    3.4894  0.6865  0.5043  9.7502
0.3333 lower   -3.5277  0.8571  9.6784  0.6073
0.3333 middle   0.0000  4.2857  4.2857  4.2857
0.3333 upper    3.5277  0.8571  0.6073  9.6784
g=2.0, D=1.0 cm^-1, E=0.3333 cm^-1, nu=9.5 GHz, h nu=0.31689 cm^-1
muB=0.466864 cm^-1/T, kB=0.695035 cm^-1/K
doublet gap = 3.5277 cm^-1 = 5.076 K
populations lower, middle, upper at 4.0 K: [0.7352 0.2067 0.0581]
populations lower, middle, upper at 20.0 K: [0.4206 0.3263 0.2532]
middle g_eff=4.28571, weak-field B0=158.376 mT, b=0.14788
B||x: exact 158.924 mT, estimate 158.921 mT, g_app=4.2709
B||y: exact 158.686 mT, estimate 158.683 mT, g_app=4.2773
B||z: exact 158.686 mT, estimate 158.683 mT, g_app=4.2773
B||[111]: exact 158.499 mT, g_app=4.2824
lower doublet B||y: weak-field 70.131 mT, exact 70.135 mT
free-electron g=2.00232: middle g_eff=4.29068
```
